# Positive carrier densities from Slotboom variables and an M-matrix discretization

**Q.** A drift-diffusion solver sometimes returns a negative electron density. You say this can be ruled out before solving. For which equations?

**A.** For stationary transport in a given electrostatic potential. Let $\psi$ be that potential divided by $U_T=kT/q$. With Boltzmann statistics and the Einstein relation $D=\mu U_T$, the currents are

$$J_n=qD_n(\nabla n-n\nabla\psi),\qquad J_p=-qD_p(\nabla p+p\nabla\psi).$$

Here $q>0$, and the continuity equations are $\nabla\!\cdot J_n=q(R-G)$ and $\nabla\!\cdot J_p=-q(R-G)$. External generation satisfies $G\ge0$, and recombination has the form $R=r(n,p)(np-n_i^2)$ with $r\ge0$. Both diffusivities are positive.

**Q.** The drift term has no definite sign. How can anything be said for every potential?

**A.** By choosing variables in which it disappears. Define $u$ and $v$ by

$$n=n_ie^{\psi}u,\qquad p=n_ie^{-\psi}v.$$

The product rule gives $\nabla n=n_ie^\psi\nabla u+n\nabla\psi$. The last term cancels the drift term. For holes, $\nabla p=n_ie^{-\psi}\nabla v-p\nabla\psi$, and the same happens:

$$J_n=qD_nn_ie^\psi\nabla u,\qquad J_p=-qD_pn_ie^{-\psi}\nabla v.$$

These are diffusion laws with positive coefficients. In equilibrium $u=v=1$ and both currents vanish. Since $np=n_i^2uv$, the electron equation becomes

$$-\nabla\!\cdot(D_nn_ie^\psi\nabla u)+rn_i^2(uv-1)=G.$$

The hole equation has the same form, with $D_pn_ie^{-\psi}\nabla v$ under the divergence.

**Q.** That is still nonlinear, since $r$ depends on both densities.

**A.** In a Gummel iteration one carrier is solved at a time. Take $r$ and $v$ from the previous iterate, with $v>0$. The electron equation is then linear in $u$, with loss coefficient $rn_i^2v\ge0$ and source $rn_i^2+G\ge0$. The hole step is analogous. What I shall prove concerns each such linear step. It does not prove that the iteration converges, and a fully coupled Newton step has a different matrix.

**Q.** A positive differential equation can be spoiled by its discretization. What do you put on an edge?

**A.** Let nodes $K$ and $L$ be a distance $h$ apart, and set $\delta=\psi_L-\psi_K$. Let $F$ be the component of $J_n/q$ from $K$ to $L$. Along the edge take $F$ and $D$ constant and $\psi(s)=\psi_K+\delta s/h$. From $F=Dn_ie^{\psi}u'$,

$$u_L-u_K=\frac{F}{Dn_i}\int_0^h e^{-\psi}ds
=\frac{F}{Dn_i}\,h e^{-\psi_K}\frac{1-e^{-\delta}}{\delta}.$$

With $B(x)=x/(e^x-1)$ and $B(0)=1$, we have $B(-\delta)=\delta/(1-e^{-\delta})$. Hence

$$F=\frac{Dn_i}{h}e^{\psi_K}B(-\delta)(u_L-u_K).$$

To return to densities, use $n_ie^{\psi_K}u_K=n_K$ and $n_ie^{\psi_K}u_L=e^{-\delta}n_L$. The identity $e^{-\delta}B(-\delta)=B(\delta)$ then gives the Scharfetter–Gummel flux

$$F=\frac Dh\left[B(\delta)n_L-B(-\delta)n_K\right].$$

For small $\delta$, $B(\delta)\approx1-\delta/2$, which is ordinary central differencing. For large positive $\delta$, $B(\delta)\to0$ and $B(-\delta)\to\delta$, so $F\to-(D\delta/h)n_K$. Electrons move toward higher potential, and their flux is set by the upstream density.

The formula was tested by integrating $n'=\delta n+F$ along an edge of unit length with $D=1$, for $\delta=-6$, $0.01$ and $4$. The end density agreed to a relative $5\times10^{-10}$.

**Q.** Now assemble the matrix. Where does the geometry enter?

**A.** Integrate over the control volume of node $K$. Let $w_{KL}$ be the area of the face between $K$ and $L$ divided by their distance, and define

$$g_{KL}=w_{KL}Dn_ie^{\psi_K}B(-\delta).$$

The balance of outgoing flux, loss and source is

$$\sum_Lg_{KL}(u_K-u_L)+c_Ku_K=b_K,$$

where $c_K,b_K\ge0$ are the volume-integrated loss coefficient and source. Seen from $L$, the conductance contains $e^{\psi_L}B(\delta)=e^{\psi_K}e^\delta B(\delta)=e^{\psi_K}B(-\delta)$. Thus $g_{KL}=g_{LK}$, and the matrix is symmetric in $u$.

I assume three things about the mesh and its boundary:

- every $w_{KL}$ is nonnegative;
- every free node is linked to some contact by a path of positive weights;
- contact densities are positive, and the remaining boundary is insulating.

**Q.** Nonpositive off-diagonal entries alone do not make an M-matrix. Prove the rest.

**A.** A nonsingular M-matrix has nonpositive off-diagonals and a nonnegative inverse. Let $A_u$ act on the free nodes, with contact values moved to the right. Then

$$(A_uu)_K=\sum_{L\,\rm free}g_{KL}(u_K-u_L)+\Big(c_K+\sum_{C\,\rm contact}g_{KC}\Big)u_K.$$

Suppose $A_uu\ge0$, but the smallest component is $m<0$, at node $K$. Every term on the right is nonpositive, while their sum is nonnegative. Each term must therefore vanish. So $K$ has no positive link to a contact, and all its linked neighbours also have value $m$. Repeat the argument along the path toward a contact. The last free node on it does have a contact link, which is a contradiction. Hence $A_uu\ge0$ implies $u\ge0$.

If $A_uu=0$, this applies to both $u$ and $-u$, so $u=0$ and $A_u$ is invertible. Each column of the inverse solves $A_uu=e_j$ with a nonnegative unit vector $e_j$. Every column is therefore nonnegative.

**Q.** Nonnegative could still mean zero.

**A.** The actual right side is $f_K=b_K+\sum_Cg_{KC}u_C\ge0$. Suppose $u_K=0$. The balance becomes $-\sum_{L\,\rm free}g_{KL}u_L=f_K$. Its left side is nonpositive and its right side nonnegative, so $f_K=0$ and every linked neighbour is zero too. Following the path again leads to a node with a contact link, where $f>0$. This contradiction proves $u_K>0$ at every free node, and $n_K=n_ie^{\psi_K}u_K>0$ follows. No restriction on the potential steps or on $h$ was used.

**Q.** My code stores $n$, not $u$. Does its matrix inherit the property?

**A.** Yes, since $u_K=e^{-\psi_K}n_K/n_i$ gives

$$A_n=A_u\,{\rm diag}(e^{-\psi}/n_i),\qquad
A_n^{-1}={\rm diag}(n_ie^\psi)A_u^{-1}\ge0.$$

Right multiplication by positive numbers also preserves the signs of the off-diagonals. It does not preserve row dominance. For the transport matrix including contact nodes, the row sum is

$$\sum_Lw_{KL}D[B(-\delta)-B(\delta)]=\sum_Lw_{KL}D\delta,$$

because $B(-\delta)=e^\delta B(\delta)$ and $(e^\delta-1)B(\delta)=\delta$. This sum is negative at a strict local maximum of $\psi$. The column sums vanish, because what leaves one volume enters its neighbour. A row-dominance check on the density matrix can therefore fail although the matrix is an M-matrix.

A two-dimensional test used a slightly distorted rectangular lattice with contacts at two ends, 42 free nodes, $D=1$ and random potentials. The smallest row sum was $-20$, yet every entry of the inverse was positive, the least being $3\times10^{-4}$.

**Q.** Rounding may still produce a minus sign when the coefficients span many decades.

**A.** In one dimension the elimination can be arranged without subtraction. Let $G_i>0$ be the conductance between nodes $i-1$ and $i$. The balance at node $i$ is

$$(c_i+G_i+G_{i+1})u_i-G_iu_{i-1}-G_{i+1}u_{i+1}=b_i.$$

Suppose the previous node has been reduced to $(S_{i-1}+G_i)u_{i-1}=T_{i-1}+G_iu_i$. Substitute this for $u_{i-1}$. The coefficient of $u_i$ contains

$$G_i-\frac{G_i^2}{S_{i-1}+G_i}=\frac{G_iS_{i-1}}{S_{i-1}+G_i},$$

so the reduced form persists, with

$$S_i=c_i+\frac{G_iS_{i-1}}{S_{i-1}+G_i},\qquad
T_i=b_i+\frac{G_iT_{i-1}}{S_{i-1}+G_i}.$$

It starts from $S_1=c_1+G_1$ and $T_1=b_1+G_1u_0$. Back substitution uses $u_i=(T_i+G_{i+1}u_{i+1})/(S_i+G_{i+1})$. These are sums, products and quotients of nonnegative numbers, so rounding cannot create a negative value, barring overflow or underflow. The fraction in $S_i$ is the rule for two conductances in series.

**Q.** Positivity is a weak statement. Could $u$ be positive but absurdly large?

**A.** At a converged state there is a two-sided bound. Take $G=0$, $r>0$, and two contacts with $u=1,\ v=1$ and $u=e^{-a},\ v=e^a$, where $a=V/U_T>0$. Suppose the largest $u$ is $U>1$, at node $K$. There the transport sum $\sum g(U-u_L)$ is nonnegative, so the recombination term must be nonpositive, which means $Uv_K\le1$. The smallest $v$, called $m$, thus obeys $m\le1/U<1$ and lies at a free node. At that node the hole transport sum is nonpositive, so $um\ge1$ there, which gives $m\ge1/U$. Together, $m=1/U$.

Return to $K$. Now $Uv_K\ge Um=1$, so both terms in its balance are nonnegative and both vanish. All linked neighbours have $u=U$, and the argument repeats until it reaches a contact, where $u\le1$. This is impossible, so $u\le1$. Reversing the inequalities, with the smallest $u$ and the largest $v$, gives $u\ge e^{-a}$.

For holes, a maximum $v>e^a$ would require $uv\le1$ there, hence $u<e^{-a}$, which is excluded. A minimum $v<1$ would require $u>1$, also excluded. Therefore

$$e^{-V/U_T}\le u\le1,\qquad 1\le v\le e^{V/U_T}.$$

**Q.** You assumed nonnegative geometric weights. Is that merely technical?

**A.** No. In a triangle, let $\alpha$ be the angle opposite an edge of length $h$. The signed distance from that edge to the circumcentre is $(h/2)\cot\alpha$. Adding the two adjacent triangles and dividing by $h$ gives

$$w=\frac{\cot\alpha+\cot\beta}{2}=\frac{\sin(\alpha+\beta)}{2\sin\alpha\sin\beta}.$$

It is nonnegative when $\alpha+\beta\le\pi$, which is the Delaunay condition for an interior edge. An insulating boundary edge has one triangle, so its opposite angle must not be obtuse.

Here is a failure. Put one free node at $(0,0)$ and contacts at $(2,0)$, $(1,\pm0.4)$ and $(-1,\pm1)$. Set $\psi=0$, with relative density $1$ at $(2,0)$ and $0.01$ at the other four. Join the free node to all five contacts. Both angles opposite the edge to $(2,0)$ have cotangent $-0.84/0.80=-1.05$, so its weight is $-1.05$. The cotangent formula gives a total of $6.614$ for the other weights. The free density is

$$\frac{-1.05(1)+6.614(0.01)}{-1.05+6.614}=-0.177.$$

The Delaunay triangulation of the same points drops the offending edge and gives $0.010$. The sign condition is sufficient, not necessary: a mesh that violates it may still give positive densities for some data.

**Q.** And why not use central differences on a good mesh?

**A.** They replace the flux by

$$F=\frac Dh\left[\left(1-\frac\delta2\right)n_L-\left(1+\frac\delta2\right)n_K\right].$$

Take one dimension without recombination or generation, so $F$ is the same on every edge, with $K$ to the left of $L$. If all densities were positive, an edge with $\delta>2$ would have two negative terms and force $F<0$. An edge with $\delta<-2$ would have two positive terms and force $F>0$. If both edges occur, no everywhere positive solution exists. A transistor that is switched off supplies both when the mesh is too coarse for its fields: the potential falls from source to channel and rises from channel to drain.

**Q.** Show me that transistor, including its electrostatics.

**A.** Take a double-gate silicon film at 300 K, with $U_T=25.85$ mV. The channel is 30 nm long between two 20 nm contact regions. The film thickness is $t=8$ nm and each oxide has $t_{ox}=2$ nm. The relative permittivities are 11.7 and 3.9. The contacts have $2\times10^{19}$ donors per cm³, the channel is undoped, and $n_i=10^{10}$ cm⁻³. The mobilities are 200 and 100 cm²/Vs for electrons and holes. Recombination is of Shockley–Read–Hall form, $r=1/[\tau(n+p+2n_i)]$, with $\tau=10^{-7}$ s. The gate is 0.10 V above its midgap reference, and the drain is at 0.50 V.

Across the film assume a parabolic potential with centre value $\psi_c$ and surface value $\psi_s$. Its mean is $\bar\psi=\psi_c+(\psi_s-\psi_c)/3$, and its outward surface slope is $4(\psi_s-\psi_c)/t$. Continuity of displacement equates this slope to $\epsilon_{ox}(\psi_g-\psi_s)/(\epsilon_{si}t_{ox})$. Therefore

$$\psi_s-\bar\psi=\tfrac23(\psi_s-\psi_c)=\kappa(\psi_g-\psi_s),\qquad \kappa=\frac{\epsilon_{ox}t}{6\epsilon_{si}t_{ox}},$$

and $\psi_g-\bar\psi=(1+\kappa)(\psi_g-\psi_s)$. The film average of $\partial_y^2\psi$ is twice the surface slope divided by $t$, which equals $(\psi_g-\bar\psi)/\lambda^2$ with

$$\lambda^2=\frac{\epsilon_{si}t\,t_{ox}}{2\epsilon_{ox}}(1+\kappa).$$

Under the gate, with donor density $N$, Poisson's equation becomes

$$\bar\psi''-\frac{\bar\psi-\psi_g}{\lambda^2}+\frac{q}{\epsilon_{si}U_T}(N-n+p)=0.$$

In the contact regions the gate term is absent. Numerically $\kappa=0.222$ and $\lambda=\sqrt{24\times1.222}=5.42$ nm. The lowest even mode of the charge-free two-dimensional problem is a cosine in the film and a sine vanishing at the gate. Matching potential and displacement gives $\tan(t/2\Lambda)\tan(t_{ox}/\Lambda)=\epsilon_{ox}/\epsilon_{si}$, hence $\Lambda=5.53$ nm. The averaged length is 2% shorter. The current is more sensitive than this length: for the device below, two-dimensional electrostatics gives about 5–14% more than the averaged model, depending on the dielectric over the contact regions.

**Q.** What comes out?

**A.** The source potential is $U_T\ln(2\times10^{19}/10^{10})=0.554$ V and the channel minimum is 0.162 V, so the barrier is 0.392 eV. On a 0.25 nm mesh the drain current is 0.407 nA per µm of width. Doubling the mesh size changes it by 0.35%. The electron density ranges from $2.1\times10^{11}$ to $2.0\times10^{19}$ cm⁻³. The range of $u$ is from $4.0\times10^{-9}=e^{-0.50/0.02585}$ to 1, as the bound requires.

Now keep this potential fixed, switch recombination off, and sample it every 2.5 nm. The steps $\delta$ run from $-5.0$ to $9.6$, so central differences must fail. They give negative densities at 9 of 27 interior nodes, the lowest being $-3.2\times10^{18}$ cm⁻³. The exponentially fitted scheme stays positive, with a minimum of $2.0\times10^{11}$ cm⁻³. Its current is 0.428 nA/µm, or 5% above the fine-mesh value: positivity does not guarantee accuracy. The peak field on the 0.25 nm mesh is 1.22 MV/cm, or 122 mV/nm. To keep $|\delta|\le2$ everywhere, central differences would thus need a mesh size below roughly $2(25.85)/122\approx0.4$ nm.

**Q.** Is the lowest electron density where the barrier is highest?

**A.** No. With nearly constant current, $n$ is lowest where the velocity is highest. At the barrier the computed density corresponds to a velocity of $1.22\times10^7$ cm/s, since

$$n=\frac{0.407\times10^{-9}\ {\rm A}}{q(8\times10^{-7}\ {\rm cm})(10^{-4}\ {\rm cm})(1.22\times10^7\ {\rm cm/s})}=2.6\times10^{12}\ {\rm cm^{-3}}.$$

The density minimum is twelve times lower, at a velocity of $1.48\times10^8$ cm/s. Silicon electrons saturate at roughly $10^7$ cm/s in long samples. Over a few nanometres they can go faster, so a density minimum beyond the barrier is plausible, but the constant mobility exaggerates its depth. A positive number need not be a physically reliable one.

**Q.** How far is the whole model from a real device?

**A.** The dimensions are in the regime of thin-film silicon transistors. The oxide is thick beside modern equivalent thicknesses near 1 nm, and the contact doping is low beside values near $10^{20}$ cm⁻³. The following estimates keep the computed potential fixed.

- Confinement, with the anisotropic silicon masses in a hard-wall film, multiplies the density by 0.50, equivalent to an 18 meV shift. Degeneracy in the contacts shifts their Fermi level by 6 meV with the bulk density of states, and by about 8 meV with the film subbands.
- The mean free path for backscattering, taken as $2D_n$ divided by the thermal injection velocity given below, is about 10 nm, a third of the channel. At the barrier the equilibrium density is $10^{10}e^{0.1615/0.02585}=5.2\times10^{12}$ cm⁻³. Half of it moving forward at the thermal injection velocity $\sqrt{2kT/\pi m}$, which is $1.06\times10^7$ cm/s for the conductivity mass $m=0.26\,m_0$, sets a ballistic ceiling. The computed current exceeds that ceiling by about 16%, so with this mass drift-diffusion overstates the thermal flow over this barrier by at least that much. The margin depends on the mass: with $0.19\,m_0$ for all electrons the current would just reach the ceiling. Tunnelling through the barrier is a separate contribution.
- A semiclassical estimate of source–drain tunnelling, with the light mass $0.19\,m_0$, adds 22% of the thermal flux over the barrier. This is an upper estimate, because it neglects reflection of electrons near and above the barrier top; with the exact transmission of this profile the net gain is only about 5%. Direct gate tunnelling is negligible here: even with the whole oxide voltage drop taken as the energy window, which is generous, a rough estimate gives only $10^{-4}$ nA/µm.
- Within the parabolic ansatz the surface and centre potentials differ by 17 mV at the barrier, but by up to 185 mV at the drain end of the channel, where the ansatz itself is unreliable; two-dimensional electrostatics gives nearer 110–120 mV. The one-dimensional picture is poor there.
- The barrier-to-drain drop is 0.89 V, below the silicon gap of roughly 1.1 eV. In this averaged potential, direct band-to-band tunnelling has no energy window, and an electron starting at the barrier top cannot gain the gap energy from the field.
- At 358 K the Boltzmann factor of the same barrier is 12 times larger. At fixed gate bias the barrier also falls, because $n_i$ rises, so the off current grows more, roughly 20-fold at fixed mobility.

At 300 K, for a flat well at fixed potential, neglecting confinement alone overstates the off current by a factor of two. Readjustment of the contact potential and the higher potential at the film centre, where confined electrons sit, reduce this to roughly 1.6.

**Q.** If confinement matters that much, does a Poisson–Schrödinger correction destroy the proof?

**A.** Not if the flux is built consistently. Let $\varphi_n$ be the electron quasi-Fermi potential in volts, with $J_n=-q\mu_nn\nabla\varphi_n$, and define $u=e^{-\varphi_n/U_T}$. Then $\nabla u=-u\nabla\varphi_n/U_T$, so

$$J_n=qD_nW\nabla u,\qquad W=n/u,\qquad D_n=\mu_nU_T.$$

Take the positive weight $W$ from the previous quantum density and hold it fixed during the linear step. The edge conductance becomes $w_{KL}D_nh/\int_0^h ds/W$, which is positive and symmetric. The positivity proof then applies unchanged, and $n=Wu$ is positive. The two-sided bound also requires recombination to vanish in equilibrium, so $n_i^2$ in $R$ must be replaced by the product $W_nW_p$ of the electron and hole weights. With a Boltzmann occupation of the subbands, $W$ depends on the potential and the subbands but not on $u$. With Fermi occupation it also depends on $u$, so it must be updated between steps, and the convergence of that outer iteration remains a separate question.

## Numbers as computed

```
Edge flux: largest relative ODE mismatch = 4.7e-10
2D mesh: free nodes = 42, least inverse entry = 3.04e-04
2D mesh: least row sum in density form = -20.27
Six points, bad mesh: weight = -1.050, density = -0.1768
Six points, Delaunay: weight = 0.000, density = 0.0100
Six points: contact densities = [1.0, 0.01, 0.01, 0.01, 0.01] (relative)
Temperature = 300 K, thermal voltage = 25.852 mV
Contact, channel length = 20, 30 nm
Film, oxide thickness = 8, 2 nm
Relative permittivity Si, SiO2 = 11.7, 3.9
Donors, intrinsic density = 2.0e+19, 1.0e+10 cm^-3
Mobility electron, hole = 200, 100 cm2/Vs
Carrier lifetime = 1.0e-07 s
Gate (from midgap), drain voltage = 0.10, 0.50 V
Decay length: averaged, exact mode = 5.416, 5.535 nm
Fine mesh = 0.25 nm, Gummel iterations = 4
Potential source, minimum, drain = 0.5537, 0.1615, 1.0537 V
Potential minimum at x = 33.25 nm from source contact
Source barrier = 0.3921 eV
Electron density min, max = 2.141e+11, 2.000e+19 cm^-3
Hole density min, max = 7.248e-02, 3.452e+08 cm^-3
u min, max = 3.984e-09, 1.000000
v min, max = 1.000000, 2.510e+08
Dense against subtraction-free solve: relative gap = 7.2e-14
Drain current = 0.4072 nA/um
Current from continuous integral = 0.4070 nA/um
Current change on doubling mesh size = 0.35 %
Coarse mesh = 2.50 nm, delta min, max = -5.04, 9.63
Coarse fitted scheme: least density = 1.974e+11 cm^-3
Coarse central scheme: least density = -3.178e+18 cm^-3
Coarse central scheme: negative nodes = 9 of 27
Coarse fitted current = 0.4280 nA/um
Neglected degeneracy in contacts: shift = 6.43 meV
Neglected confinement: density factor = 0.496, shift = 18.2 meV
Source-drain tunnelling / thermal flux (WKB) = 0.220
Peak lateral field = 1.217 MV/cm
Mobility times peak field = 2.43e+08 cm/s
Carrier velocity at barrier, largest = 1.22e+07, 1.48e+08 cm/s
Thermal injection velocity = 1.06e+07 cm/s, mean free path = 9.8 nm
Surface minus centre potential at barrier = -16.8 mV
Largest surface-centre difference in channel = 185 mV
Barrier-to-drain drop = 0.892 V (silicon gap roughly 1.1 eV)
Peak oxide field = 2.77 MV/cm
Gate tunnelling, rough estimate = 1.3e-04 nA/um
Barrier density factor at 358 K, fixed barrier = 11.7
```
